# Fixed-cell and zero-stress defect energies: the elastic dipole term derived twice: a numerical check

```python
# Result under test: a periodic cell (volume V, stress-free host, elastic constants C,
# compliance S) with one neutral defect and relaxed ions has dipole P = -V*sigma(strain 0),
# equal up to O(1/V) to the first moment of the Kanzaki forces, and
#   E_fixed - E_zero_stress = P S P/(2V) - e0.Delta.e0/2 - (host cubic term at e0) + O(V^-3),
# with e0 = S P/V, K = V C + Delta the ion-relaxed strain Hessian of the defective cell.
# Model: fcc, Morse bonds to 1st and 2nd neighbours, [110] pair of oversize solutes.
# e: Voigt strain (xx,yy,zz,yz,xz,xy; engineering shears), F = 1 + strain, u: displacements.
# Units eV, Angstrom (A).
import numpy as np
from scipy import constants, sparse
from scipy.linalg import cho_factor, cho_solve
from scipy.optimize import brentq, minimize

D, AL, R0 = 0.25, 1.5, np.array([3.0, 3.2, 3.8])   # r0: host-host, host-solute, solute-solute
GPA = constants.e * 1e21
PAIRS = [(0, 0), (1, 1), (2, 2), (1, 2), (0, 2), (0, 1)]
BAS = np.zeros((6, 3, 3))
for I, (p_, q_) in enumerate(PAIRS):
    BAS[I, p_, q_] += 0.5
    BAS[I, q_, p_] += 0.5
BONDS = np.array([(1, 1, 0), (1, -1, 0), (1, 0, 1), (1, 0, -1), (0, 1, 1), (0, 1, -1),
                  (2, 0, 0), (0, 2, 0), (0, 0, 2)])
Z6 = np.zeros(6)
norm = np.linalg.norm

def morse(r, r0):
    y = np.exp(-AL * (r - r0))
    return D * (y * y - 2 * y), 2 * D * AL * (y - y * y), 2 * D * AL**2 * (2 * y * y - y)

def deform(e):
    return np.eye(3) + np.einsum('I,Iab->ab', e, BAS)

def virial_host(a):
    r = norm(BONDS * a / 2, axis=1)
    return np.sum(morse(r, R0[0])[1] * r)

a0 = brentq(virial_host, 3.8, 4.4, xtol=1e-14)

def host_energy_per_atom(e):
    return morse(norm((BONDS * a0 / 2) @ deform(e).T, axis=1), R0[0])[0].sum()

class Cell:
    def __init__(s, n, defect):
        g = np.array(np.meshgrid(*[np.arange(2 * n)] * 3, indexing='ij')).reshape(3, -1).T
        s.site = g[g.sum(1) % 2 == 0]
        s.n, s.N, s.V = n, len(s.site), (n * a0)**3
        look = -np.ones((2 * n,) * 3, int)
        look[tuple(s.site.T)] = np.arange(s.N)
        s.i = np.tile(np.arange(s.N), len(BONDS))
        s.j = np.concatenate([look[tuple(((s.site + b) % (2 * n)).T)] for b in BONDS])
        s.R = np.repeat(BONDS, s.N, axis=0) * a0 / 2
        kind = np.zeros(s.N, int)
        if defect:
            kind[[look[0, 0, 0], look[1, 1, 0]]] = 1
        s.r0 = R0[kind[s.i] + kind[s.j]]
        s.free = np.delete(np.arange(3 * s.N), 3 * look[n, n, 0] + np.arange(3))

    def bonds(s, u, e):
        x = s.R + u[s.j] - u[s.i]
        d = x @ deform(e).T
        r = norm(d, axis=1)
        nv = d / r[:, None]
        phi, d1, d2 = morse(r, s.r0)
        return x, d, r, nv, phi, d1, d2, d1[:, None] * nv

    def scatter(s, v):
        out = np.zeros((s.N,) + v.shape[1:])
        np.add.at(out, s.j, v)
        np.add.at(out, s.i, -v)
        return out

    def grad(s, u, e):
        x, d, r, nv, phi, d1, d2, g = s.bonds(u, e)
        return phi.sum(), s.scatter(g @ deform(e)), np.einsum('Iab,ab->I', BAS, g.T @ x)

    def stiffness(s, u, e):
        x, d, r, nv, phi, d1, d2, g = s.bonds(u, e)
        nn = nv[:, :, None] * nv[:, None, :]
        return x, g, d2[:, None, None] * nn + (d1 / r)[:, None, None] * (np.eye(3) - nn)

    def hess(s, u, e):
        x, g, Kb = s.stiffness(u, e)
        F = deform(e)
        Bx = np.einsum('Iab,mb->maI', BAS, x)
        KB = Kb @ Bx
        Hee = np.einsum('maI,maJ->IJ', Bx, KB)
        Hue = s.scatter(F.T @ KB + np.einsum('Iab,ma->mbI', BAS, g)).reshape(-1, 6)
        Kx = F.T @ Kb @ F
        rows, cols, vals = [], [], []
        c = np.arange(3)
        for A, B, sg in ((s.i, s.i, 1), (s.j, s.j, 1), (s.i, s.j, -1), (s.j, s.i, -1)):
            rows.append(np.broadcast_to(3 * A[:, None, None] + c[None, :, None], Kx.shape).ravel())
            cols.append(np.broadcast_to(3 * B[:, None, None] + c[None, None, :], Kx.shape).ravel())
            vals.append(sg * Kx.ravel())
        Huu = sparse.coo_matrix((np.concatenate(vals), (np.concatenate(rows), np.concatenate(cols))),
                                shape=(3 * s.N, 3 * s.N)).tocsr()
        return Huu, Hue, Hee

    def schur(s, u, e):
        Huu, Hue, Hee = s.hess(u, e)
        cf = cho_factor(Huu[s.free][:, s.free].toarray(), overwrite_a=True)  # fails if unstable
        Y = cho_solve(cf, Hue[s.free])
        return cf, Y, Hee - Hue[s.free].T @ Y

    def relax(s, u, e, cell_free):
        u, e = u.copy(), e.copy()
        for _ in range(20):
            E, gu, ge = s.grad(u, e)
            if max(abs(gu).max(), abs(ge).max() if cell_free else 0) < 1e-9:
                return E, u, e, ge
            cf, Y, K = s.schur(u, e)
            gf = gu.ravel()[s.free]
            de = -cho_solve(cho_factor(K), ge - Y.T @ gf) if cell_free else Z6
            u.reshape(-1)[s.free] += -cho_solve(cf, gf) - Y @ de
            e = e + de
        raise AssertionError('no convergence')

def vec(v, f='%.4f'):
    return ' '.join(f % (0.0 if abs(t) < 1e-9 else t) for t in v)

# host: stress-free, C from energy differences against the analytic Hessian
host = Cell(3, False)
assert abs(host.grad(np.zeros((host.N, 3)), Z6)[2]).max() < 1e-9
C = host.hess(np.zeros((host.N, 3)), Z6)[2] / host.V
h, U, w0 = 3e-4, np.eye(6), a0**3 / 4
Cfd = np.array([[sum(p * q * host_energy_per_atom(h * (p * U[I] + q * U[J]))
                     for p in (1, -1) for q in (1, -1)) / (4 * h * h * w0)
                 for J in range(6)] for I in range(6)])
assert abs(C - Cfd).max() < 1e-4
S = np.linalg.inv(C)
C11, C12, C44 = C[0, 0], C[0, 1], C[3, 3]
Bulk = (C11 + 2 * C12) / 3
print('Morse D = %.2f eV, alpha = %.1f 1/A, r0 hh hs ss = %s A' % (D, AL, vec(R0, '%.1f')))
print('a0 = %.4f A, atomic volume = %.4f A^3' % (a0, w0))
print('C11 C12 C44 B = %s eV/A^3' % vec([C11, C12, C44, Bulk]))
print('C11 C12 C44 B = %s GPa' % vec(np.array([C11, C12, C44, Bulk]) * GPA, '%.2f'))

res = {}
for n in (3, 4, 5, 6):
    cell, perf = Cell(n, True), Cell(n, False)
    V, zero = cell.V, np.zeros((cell.N, 3))
    def fun(y):
        E, gu, _ = cell.grad(y.reshape(-1, 3), Z6)
        return E, gu.ravel()
    start = minimize(fun, zero.ravel(), jac=True, method='L-BFGS-B',
                     options=dict(maxiter=400, gtol=1e-6, ftol=1e-14)).x.reshape(-1, 3)
    Efix, u, _, ge = cell.relax(start, Z6, False)
    P = -ge
    K = cell.schur(u, Z6)[2]
    Delta = K - V * C
    Ezero, uz, ez, _ = cell.relax(u, Z6, True)
    bz = cell.bonds(uz, ez)
    assert abs(bz[7].T @ bz[1]).max() < 1e-7            # Cauchy virial vanishes
    assert abs(P[0] - P[1]) < 1e-6 and abs(P[3:5]).max() < 1e-6 and abs(P[5]) > 0.05
    Eperf = cell.N * host_energy_per_atom(Z6)
    e0 = S @ P / V
    lead, tpol = P @ S @ P / (2 * V), 0.5 * e0 @ Delta @ e0
    tcub = cell.N * host_energy_per_atom(e0) - Eperf - 0.5 * V * e0 @ C @ e0
    gap = Efix - Ezero
    # Kanzaki forces: perfect-crystal force constants times relaxed displacements
    f = (perf.hess(zero, Z6)[0] @ u.ravel()).reshape(-1, 3)
    pos = (cell.site - np.array([0.5, 0.5, 0.0]) + n) % (2 * n) - n
    pos[abs(pos + n) < 1e-9] = 0.0                       # boundary planes shared between faces
    pos = pos * a0 / 2
    PK = f.T @ pos
    x, g, _ = cell.stiffness(u, Z6)
    _, g0, K0 = perf.stiffness(zero, Z6)
    t = g0 + np.einsum('mab,mb->ma', K0, x - cell.R)
    Pt = np.array([[P[0], P[5], P[4]], [P[5], P[1], P[3]], [P[4], P[3], P[2]]])
    assert abs(PK - Pt + (g - t).T @ (pos[cell.j] - pos[cell.i] - cell.R)).max() < 1e-6
    res[n] = dict(N=cell.N, V=V, P=P, Pt=Pt, Delta=Delta, lead=lead, gap=gap, r1=gap - lead,
                  r2=gap - lead + tpol + tcub, size=abs(tpol) + abs(tcub), errK=norm(PK - Pt),
                  e0=e0, ez=ez, dV=V * (np.linalg.det(deform(ez)) - 1), Ef=Efix - Eperf,
                  Ez=Ezero - Eperf, Punrel=-cell.grad(zero, Z6)[2])
    assert gap > 0
    print('N=%d V = %.1f A^3; Pxx Pzz Pxy = %s eV' % (cell.N, V, vec(P[[0, 2, 5]])))
    print('N=%d Kanzaki Pxx Pzz Pxy = %s eV' % (cell.N, vec([PK[0, 0], PK[2, 2], PK[0, 1]])))
    print('N=%d E-Eperfect fixed, zero stress = %.6f %.6f eV' % (cell.N, Efix - Eperf, Ezero - Eperf))
    print('N=%d gap, PSP/2V = %.4f %.4f meV, ratio %.4f' % (cell.N, 1e3 * gap, 1e3 * lead, gap / lead))
    print('N=%d Delta term, cubic term, rest = %.5f %.5f %.6f meV'
          % (cell.N, -1e3 * tpol, -1e3 * tcub, 1e3 * res[n]['r2']))
    if n == 3:
        # P and K from finite differences with the ions re-relaxed at each strain
        h = 1e-4
        for I in range(6):
            up, dn = cell.relax(u, h * U[I], False), cell.relax(u, -h * U[I], False)
            assert abs(-(up[0] - dn[0]) / (2 * h) - P[I]) < 2e-4
            assert abs((up[3] - dn[3]) / (2 * h) - K[I]).max() < 5e-3
        eta = 1e-3 * np.array([1., 1, 1, 0, 0, 0])       # reference cell off equilibrium; raw, sub: from -dE/de at eta, not -V*sigma
        raw = -cell.relax(u, eta, False)[3]
        sub = raw + perf.grad(zero, eta)[2]
        assert norm(sub - (P - Delta @ eta)) < 0.1 * norm(Delta @ eta)
        assert norm(raw - (P - K @ eta)) < 0.02 * norm(K @ eta)
        print('N=%d prestrain %.0e: raw Pxx %.4f, subtracted %.4f, P-Delta.eta %.4f eV'
              % (cell.N, eta[0], raw[0], sub[0], (P - Delta @ eta)[0]))

A, B4, B5, Zr = res[3], res[4], res[5], res[6]
assert abs(Zr['r1']) < 0.02 * Zr['lead']
assert abs(Zr['r1'] * Zr['V']**2 - B5['r1'] * B5['V']**2) < 0.15 * Zr['size'] * Zr['V']**2
assert abs(Zr['r2']) < 0.05 * Zr['size'] and abs(Zr['r2']) < abs(A['r2']) / 50
assert norm(Zr['ez'] - Zr['e0']) < 0.03 * norm(Zr['e0'])
assert abs(Zr['ez'][5] / Zr['e0'][5] - 1) < 0.05
assert abs(Zr['dV'] / (Zr['P'][:3].sum() / (3 * Bulk)) - 1) < 0.03
assert Zr['errK'] < 0.05 * norm(Zr['Pt']) and Zr['errK'] < A['errK'] / 3
s1 = norm(B4['P'] - B5['P']) / (1 / B4['V'] - 1 / B5['V'])
s2 = norm(B5['P'] - Zr['P']) / (1 / B5['V'] - 1 / Zr['V'])
assert 0.5 < s1 / s2 < 2                                 # P drifts as 1/V
assert norm(Zr['Delta'] - B5['Delta']) < 0.1 * norm(Zr['Delta'])   # Delta is O(1)
assert norm(B4['Punrel'] - B4['P']) > 0.01 * norm(B4['P'])
lim = [(Zr['N'] * Zr[k] - B5['N'] * B5[k]) / (Zr['N'] - B5['N']) for k in ('Ef', 'Ez')]
assert abs(lim[0] - lim[1]) < 0.05 * Zr['lead']
print('1/N extrapolation fixed, zero stress = %.5f %.5f eV' % tuple(lim))

# closed cubic form against the rank-4 pseudo-inverse
dl = np.eye(3)
def rank4(c11, c12, c44):
    T = c12 * np.einsum('ij,kl->ijkl', dl, dl) + c44 * (np.einsum('ik,jl->ijkl', dl, dl)
                                                        + np.einsum('il,jk->ijkl', dl, dl))
    for m in range(3):
        T[m, m, m, m] = c11
    return T
P, V = B4['P'], B4['V']
tr = P[:3].sum()
parts = np.array([tr**2 / (3 * (C11 + 2 * C12)), np.sum((P[:3] - tr / 3)**2) / (C11 - C12),
                  np.sum(P[3:]**2) / C44])
full = B4['Pt'].ravel() @ np.linalg.pinv(rank4(C11, C12, C44).reshape(9, 9), rcond=1e-10) @ B4['Pt'].ravel()
assert abs(parts.sum() / full - 1) < 1e-9 and abs(full / (2 * V * B4['lead']) - 1) < 1e-9
print('--- detail N=%d ---' % B4['N'])
print('residual stress xx zz xy = %s GPa' % vec(-P[[0, 2, 5]] / V * GPA))
print('unrelaxed-ion Pxx Pzz Pxy = %s eV' % vec(B4['Punrel'][[0, 2, 5]]))
print('trP = %.4f eV; PSP = %.3f eV A^3' % (tr, full))
print('hydrostatic, tetragonal, shear parts of PSP/2V = %s meV' % vec(1e3 * parts / (2 * V)))
print('strain e1 e3 e6 formula = %s' % vec(B4['e0'][[0, 2, 5]], '%.6f'))
print('strain e1 e3 e6 relaxed = %s' % vec(B4['ez'][[0, 2, 5]], '%.6f'))
print('volume change relaxed %.3f, trP/3B %.3f A^3' % (B4['dV'], tr / (3 * Bulk)))
Dl = B4['Delta']
print('Delta 11 12 13 33 16 66 = %s eV'
      % vec([Dl[0, 0], Dl[0, 1], Dl[0, 2], Dl[2, 2], Dl[0, 5], Dl[5, 5]], '%.2f'))

# isotropic medium, Gaussian dilatation centre: reciprocal sum against closed forms
lam, mu, p, w, L = 0.4, 0.3, 10.0, 2.0, np.array([20., 24., 30.])
M, Bi, V = lam + 2 * mu, lam + 2 * mu / 3, L.prod()
T = rank4(M, lam, mu)
m = np.array(np.meshgrid(*[np.arange(-14, 15)] * 3, indexing='ij')).reshape(3, -1).T
k = 2 * np.pi * m[abs(m).sum(1) > 0] / L
q = p * k
sol = np.linalg.solve(np.einsum('ijkl,mj,ml->mik', T, k, k), q[:, :, None])[:, :, 0]
Efix = -np.sum(np.exp(-(k**2).sum(1) * w * w) * (q * sol).sum(1)) / (2 * V)
Ezero = Efix - (p * dl).ravel() @ np.linalg.pinv(T.reshape(9, 9), rcond=1e-10) @ (p * dl).ravel() / (2 * V)
Einf = -p * p / (16 * np.pi**1.5 * w**3 * M)
assert abs(Efix - Einf - p * p / (2 * V * M)) < 1e-9
assert abs(Ezero - Einf + p * p / (2 * V) * (1 / Bi - 1 / M)) < 1e-9 and Ezero < Einf < Efix
print('--- isotropic: lambda %.1f mu %.1f M %.1f B %.1f eV/A^3 ---' % (lam, mu, M, Bi))
print('p = %.0f eV, w = %.0f A, box %s A, V = %.0f A^3' % (p, w, vec(L, '%.0f'), V))
print('E_inf = %.4f meV' % (1e3 * Einf))
print('E_fixed-E_inf = %.4f, E_zero-E_inf = %.4f meV' % (1e3 * (Efix - Einf), 1e3 * (Ezero - Einf)))
print('all tests passed')
```

Running it gives:

```
Morse D = 0.25 eV, alpha = 1.5 1/A, r0 hh hs ss = 3.0 3.2 3.8 A
a0 = 4.1581 A, atomic volume = 17.9737 A^3
C11 C12 C44 B = 0.5668 0.3577 0.3577 0.4274 eV/A^3
C11 C12 C44 B = 90.81 57.31 57.31 68.48 GPa
N=108 V = 1941.2 A^3; Pxx Pzz Pxy = 11.3030 9.5657 2.3167 eV
N=108 Kanzaki Pxx Pzz Pxy = 10.6622 9.2247 2.0284 eV
N=108 E-Eperfect fixed, zero stress = 1.074910 1.001866 eV
N=108 gap, PSP/2V = 73.0439 75.6492 meV, ratio 0.9656
N=108 Delta term, cubic term, rest = -4.47988 1.75253 0.122040 meV
N=108 prestrain 1e-03: raw Pxx 8.6968, subtracted 11.1691, P-Delta.eta 11.1685 eV
N=256 V = 4601.3 A^3; Pxx Pzz Pxy = 11.1545 9.5526 2.2003 eV
N=256 Kanzaki Pxx Pzz Pxy = 10.8997 9.3915 2.0952 eV
N=256 E-Eperfect fixed, zero stress = 1.050433 1.019843 eV
N=256 gap, PSP/2V = 30.5899 31.0372 meV, ratio 0.9856
N=256 Delta term, cubic term, rest = -0.75286 0.29708 0.008470 meV
N=500 V = 8986.9 A^3; Pxx Pzz Pxy = 11.1062 9.5376 2.1715 eV
N=500 Kanzaki Pxx Pzz Pxy = 10.9810 9.4517 2.1210 eV
N=500 E-Eperfect fixed, zero stress = 1.041843 1.026209 eV
N=500 gap, PSP/2V = 15.6340 15.7500 meV, ratio 0.9926
N=500 Delta term, cubic term, rest = -0.19396 0.07680 0.001112 meV
N=864 V = 15529.3 A^3; Pxx Pzz Pxy = 11.0859 9.5284 2.1618 eV
N=864 Kanzaki Pxx Pzz Pxy = 11.0150 9.4777 2.1332 eV
N=864 E-Eperfect fixed, zero stress = 1.038043 1.029001 eV
N=864 gap, PSP/2V = 9.0421 9.0808 meV, ratio 0.9957
N=864 Delta term, cubic term, rest = -0.06451 0.02559 0.000214 meV
1/N extrapolation fixed, zero stress = 1.03282 1.03284 eV
--- detail N=256 ---
residual stress xx zz xy = -0.3884 -0.3326 -0.0766 GPa
unrelaxed-ion Pxx Pzz Pxy = 19.2475 10.1494 9.0981 eV
trP = 31.8615 eV; PSP = 285.621 eV A^3
hydrostatic, tetragonal, shear parts of PSP/2V = 28.6774 0.8890 1.4707 meV
strain e1 e3 e6 formula = 0.002355 0.000690 0.001337
strain e1 e3 e6 relaxed = 0.002338 0.000671 0.001322
volume change relaxed 24.639, trP/3B 24.849 A^3
Delta 11 12 13 33 16 66 = 49.52 46.09 37.25 41.99 10.53 26.43 eV
--- isotropic: lambda 0.4 mu 0.3 M 1.0 B 0.6 eV/A^3 ---
p = 10 eV, w = 2 A, box 20 24 30 A, V = 14400 A^3
E_inf = -140.3024 meV
E_fixed-E_inf = 3.4722, E_zero-E_inf = -2.3148 meV
all tests passed
```
